# Resistance across a lattice bond and the effective-medium threshold 2/z: a numerical check

```python
"""Resistance across one bond of a periodic lattice, and the effective-medium threshold.

Result under test: if all bonds (resistance r = 1) are equivalent and every node has
z bonds, the resistance across a bond is 2/z in the infinite lattice. The single-bond
effective-medium condition  < (gm - g) / (g + (z/2 - 1) gm) > = 0  then has a positive
solution gm only if the fraction p of conducting bonds exceeds 2/z.
g: bond conductance, gm: conductance of the medium's bonds, phi: barrier height,
kT: thermal energy. Conductances are in units of a barrier-free bond.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import spsolve
from scipy.special import expit

rng = np.random.default_rng(12)


def lattice_edges(size, n_basis, bonds, periodic=True):
    """Bonds (i, j, cell offset) repeated over a block of cells."""
    size = tuple(size)
    first, second = [], []
    for cell in itertools.product(*[range(m) for m in size]):
        for i, j, offset in bonds:
            other = [c + o for c, o in zip(cell, offset)]
            if periodic:
                other = [c % m for c, m in zip(other, size)]
            elif any(c < 0 or c >= m for c, m in zip(other, size)):
                continue
            first.append(np.ravel_multi_index(cell, size) * n_basis + i)
            second.append(np.ravel_multi_index(tuple(other), size) * n_basis + j)
    return int(np.prod(size)) * n_basis, np.array(first), np.array(second)


def laplacian(n, i, j, g):
    rows = np.concatenate([i, j, i, j])
    cols = np.concatenate([i, j, j, i])
    return coo_matrix((np.concatenate([g, g, -g, -g]), (rows, cols)), shape=(n, n)).tocsr()


def all_bond_resistances(n, i, j):
    inv = np.linalg.pinv(laplacian(n, i, j, np.ones(len(i))).toarray(), hermitian=True)
    return inv[i, i] + inv[j, j] - 2 * inv[i, j]


def resistance_between(n, i, j, a, b):
    keep = np.delete(np.arange(n), b)
    matrix = laplacian(n, i, j, np.ones(len(i)))[keep][:, keep].tocsc()
    source = (keep == a).astype(float)
    return float(spsolve(matrix, source)[np.flatnonzero(keep == a)[0]])


# ---- bond resistance on tori of eight edge-transitive lattices
lattices = {
    "square": (2, 1, [(0, 0, (1, 0)), (0, 0, (0, 1))]),
    "triangular": (2, 1, [(0, 0, (1, 0)), (0, 0, (0, 1)), (0, 0, (1, -1))]),
    "honeycomb": (2, 2, [(0, 1, (0, 0)), (0, 1, (-1, 0)), (0, 1, (0, -1))]),
    "kagome": (2, 3, [(0, 1, (0, 0)), (0, 2, (0, 0)), (1, 2, (0, 0)),
                      (1, 0, (1, 0)), (2, 0, (0, 1)), (1, 2, (1, -1))]),
    "simple cubic": (3, 1, [(0, 0, (1, 0, 0)), (0, 0, (0, 1, 0)), (0, 0, (0, 0, 1))]),
    "diamond": (3, 2, [(0, 1, (0, 0, 0)), (0, 1, (-1, 0, 0)),
                       (0, 1, (0, -1, 0)), (0, 1, (0, 0, -1))]),
    "bcc": (3, 1, [(0, 0, (1, 0, 0)), (0, 0, (0, 1, 0)),
                   (0, 0, (0, 0, 1)), (0, 0, (1, 1, 1))]),
    "fcc": (3, 1, [(0, 0, (1, 0, 0)), (0, 0, (0, 1, 0)), (0, 0, (0, 0, 1)),
                   (0, 0, (1, -1, 0)), (0, 0, (0, 1, -1)), (0, 0, (1, 0, -1))]),
}
print("Bond resistance on a torus of N nodes, in units of r")
for name, (dim, n_basis, bonds) in lattices.items():
    n, i, j = lattice_edges((8,) * 2 if dim == 2 else (5,) * 3, n_basis, bonds)
    degree = np.bincount(np.concatenate([i, j]), minlength=n)
    z = int(degree[0])
    assert np.all(degree == z)
    res = all_bond_resistances(n, i, j)
    assert np.allclose(res, 2 / z * (1 - 1 / n), atol=1e-9)
    print(f"  {name}: z={z}, N={n}, R={res[0]:.5f}, 2/z={2 / z:.5f}")

# ---- a lattice with z = 3 whose bonds are not all equivalent (squares and octagons)
n, i, j = lattice_edges((8, 8), 4, [(0, 1, (0, 0)), (1, 2, (0, 0)), (2, 3, (0, 0)),
                                    (3, 0, (0, 0)), (0, 2, (1, 0)), (1, 3, (0, 1))])
res = all_bond_resistances(n, i, j)
assert abs(res.sum() - (n - 1)) < 1e-8 and np.ptp(res) > 0.01
print(f"Square-octagon lattice, N={n}: R from {res.min():.4f} to {res.max():.4f} r, "
      f"mean {res.mean():.4f} r")

# ---- open pieces of the square lattice approach the same limit
open_values = []
for side in (10, 20, 40):
    n, i, j = lattice_edges((side, side), 1, lattices["square"][2], periodic=False)
    a = (side // 2 - 1) * side + side // 2
    open_values.append(resistance_between(n, i, j, a, a + side))
errors = np.array(open_values) - 0.5
assert np.all(np.diff(np.abs(errors)) < 0) and abs(errors[-1]) < 2e-3
print("Open square pieces, side 10, 20, 40 nodes: R = "
      + ", ".join(f"{v:.5f}" for v in open_values) + " r")


# ---- tree with z = 3: the answer depends on what is done at infinity
def tree_resistance(depth, shorted):
    i, j, layer, n = [0], [1], [0, 1], 2
    for _ in range(depth):
        new_layer = []
        for parent in layer:
            for _ in range(2):
                i.append(parent)
                j.append(n)
                new_layer.append(n)
                n += 1
        layer = new_layer
    i, j = np.array(i), np.array(j)
    if shorted:
        ground = layer[0]
        j = np.where(j >= ground, ground, j)
        n = ground + 1
    return resistance_between(n, i, j, 0, 1)


tree_open, tree_shorted = tree_resistance(10, False), tree_resistance(10, True)
assert abs(tree_open - 1) < 1e-8 and abs(tree_shorted - 2 / 3) < 2e-3
print(f"Tree z=3, 10 generations: open ends {tree_open:.4f} r, "
      f"shorted ends {tree_shorted:.4f} r")

# ---- one changed bond in a uniform cubic medium under a uniform field
n, i, j = lattice_edges((8, 8, 8), 1, lattices["simple cubic"][2])
applied = np.tile([1.0, 0.0, 0.0], n)          # voltage per bond in the unchanged medium
print("One changed bond in a cubic medium, voltage relative to the unchanged medium")
for g_bond in (0.0, 4.0):
    g = np.ones(len(i))
    g[0] = g_bond
    drive = np.bincount(i, -g * applied, n) + np.bincount(j, g * applied, n)
    lap = laplacian(n, i, j, g).toarray()
    potential = np.zeros(n)
    potential[1:] = np.linalg.solve(lap[1:, 1:], drive[1:])
    solved = applied[0] + potential[i[0]] - potential[j[0]]
    formula = 1 + (1 - g_bond) / (g_bond + 6 / 2 - 1)
    assert abs(solved - formula) < 4e-3
    print(f"  g/gm={g_bond:.0f}: solved {solved:.4f}, formula {formula:.4f}")


# ---- effective-medium condition
def ema_condition(gm, g, weights, p, z):
    alpha = z / 2 - 1
    return (1 - p) / alpha + p * np.sum(weights * (gm - g) / (g + alpha * gm))


def ema_root(g, weights, p, z):
    return brentq(ema_condition, 1e-12, 10 * np.max(g), args=(g, weights, p, z), xtol=1e-14)


def ema_uniform_barriers(phi_low, phi_high, kT, p, z):
    g_high, g_low = np.exp(-phi_low / kT), np.exp(-phi_high / kT)
    s = (g_high / g_low) ** (2 / (z * p))
    return (g_high - s * g_low) / ((s - 1) * (z / 2 - 1))


# ---- random networks between two electrodes (node 0 and node 1)
def film_edges(nx, ny, nz, open_faces=False):
    idx = np.zeros((nx + 1, ny, nz), dtype=int)
    idx[-1] = 1
    idx[1:-1] = 2 + np.arange((nx - 1) * ny * nz).reshape(nx - 1, ny, nz)
    inner = idx[1:-1]
    pairs = [(idx[:-1], idx[1:]), (inner, np.roll(inner, -1, axis=1))]
    if nz > 1 and open_faces:
        pairs.append((inner[:, :, :-1], inner[:, :, 1:]))
    elif nz > 1:
        pairs.append((inner, np.roll(inner, -1, axis=2)))
    i = np.concatenate([a.ravel() for a, _ in pairs])
    j = np.concatenate([b.ravel() for _, b in pairs])
    return 2 + (nx - 1) * ny * nz, i, j


def conjugate_gradient(matrix, rhs):
    diagonal = matrix.diagonal()
    scale = 1 / np.where(diagonal > 1e-14, diagonal, 1.0)
    x, resid = np.zeros_like(rhs), rhs.copy()
    y = scale * resid
    direction, rho = y.copy(), resid @ y
    for _ in range(5000):
        image = matrix @ direction
        step = rho / (direction @ image)
        x += step * direction
        resid -= step * image
        if np.linalg.norm(resid) < 1e-8 * np.linalg.norm(rhs):
            return x
        y = scale * resid
        rho_new = resid @ y
        direction = y + rho_new / rho * direction
        rho = rho_new
    raise RuntimeError("network solution did not converge")


def network_gm(shape, sampler, samples, open_faces=False):
    """Mean and standard error of the bond conductance of the equivalent uniform network."""
    n, i, j = film_edges(*shape, open_faces=open_faces)
    values = []
    for _ in range(samples):
        lap = laplacian(n, i, j, sampler(len(i)))
        to_source = lap[2:, 0].toarray().ravel()
        voltage = conjugate_gradient(lap[2:, 2:], -to_source)
        total = lap[0, 0] + to_source @ voltage
        values.append(total * shape[0] / (shape[1] * shape[2]))
    return np.mean(values), np.std(values, ddof=1) / np.sqrt(samples)


def connectivity_threshold(shape, samples):
    n, i, j = film_edges(*shape)
    found = []
    for _ in range(samples):
        u, low, high = rng.random(len(i)), 0.0, 1.0
        for _ in range(11):
            mid = (low + high) / 2
            is_open = u < mid
            graph = coo_matrix((np.ones(is_open.sum()), (i[is_open], j[is_open])), shape=(n, n))
            label = connected_components(graph, directed=False)[1]
            low, high = (low, mid) if label[0] == label[1] else (mid, high)
        found.append((low + high) / 2)
    return np.mean(found), np.std(found, ddof=1) / np.sqrt(samples)


print("Cubic network, equal open bonds: gm/g0 by effective medium and by direct solution")
one = np.array([1.0])
for p in (0.8, 0.6, 0.4, 0.3):
    formula = max(0.0, (p - 1 / 3) / (1 - 1 / 3))
    direct, error = network_gm((16, 16, 16), lambda m: (rng.random(m) < p).astype(float), 5)
    if p > 1 / 3:
        assert abs(ema_root(one, one, p, 6) - formula) < 1e-9
    if p >= 0.6:
        assert abs(direct - formula) < 0.04
    if p < 1 / 3:
        assert direct > 1e-4
    print(f"  p={p:.1f}: {formula:.4f}, direct {direct:.4f} +- {error:.4f}")

square_pc, square_err = connectivity_threshold((48, 48, 1), 40)
cubic_pc, cubic_err = connectivity_threshold((20, 20, 20), 30)
assert abs(square_pc - 0.5) < 0.03 and cubic_pc < 1 / 3 - 0.03
print(f"Connectivity threshold, square, side 48: {square_pc:.3f} +- {square_err:.3f} (2/z={2/4:.3f})")
print(f"Connectivity threshold, cubic, side 20: {cubic_pc:.3f} +- {cubic_err:.3f} (2/z={2/6:.3f})")

# ---- worked example: film in the rough regime of amorphous In-Ga-Zn-O
z, p_open, temperature = 6, 0.9, 300.0
phi_low, phi_high = 0.0, 0.06                  # eV
mobility_free, spacing_nm, mass_ratio = 30.0, 5.0, 0.34
thickness_nm = 40.0
kT = const.k * temperature / const.e           # eV
points, weights = np.polynomial.legendre.leggauss(60)
phi = phi_low + (phi_high - phi_low) * (points + 1) / 2
weights = weights / 2
gm = ema_uniform_barriers(phi_low, phi_high, kT, p_open, z)
assert abs(gm - ema_root(np.exp(-phi / kT), weights, p_open, z)) < 1e-9
for p, sign in ((1 / 3 + 0.002, -1), (1 / 3 - 0.002, 1)):
    assert np.sign(ema_condition(1e-8, np.exp(-phi / kT), weights, p, z)) == sign


def sample_barriers(m):
    g = np.exp(-(phi_low + (phi_high - phi_low) * rng.random(m)) / kT)
    return g * (rng.random(m) < p_open)


print(f"Film: spacing {spacing_nm:.0f} nm, barriers {phi_low:.2f} to {phi_high:.2f} eV, "
      f"open fraction {p_open:.2f}, T={temperature:.0f} K")
print(f"Barrier-free mobility {mobility_free:.0f} cm2/Vs, kT={kT:.5f} eV, mass {mass_ratio:.2f} m_e")
g_low = np.exp(-phi_high / kT)
print(f"Smallest open g_l={g_low:.5f}, s={g_low ** (-2 / (z * p_open)):.4f}, gm={gm:.4f}")
print(f"Effective-medium mobility: {mobility_free * gm:.2f} cm2/Vs")
bulk, bulk_err = network_gm((20, 20, 20), sample_barriers, 6)
assert abs(bulk / gm - 1) < 0.05
print(f"Direct cubic network: {mobility_free * bulk:.2f} +- {mobility_free * bulk_err:.2f} cm2/Vs")
for p in (0.7, 0.5, 0.4):
    value = mobility_free * ema_uniform_barriers(phi_low, phi_high, kT, p, z)
    print(f"  effective-medium mobility at open fraction {p:.1f}: {value:.2f} cm2/Vs")

# ---- sizes of neglected effects
layers = int(round(thickness_nm / spacing_nm))
slab, slab_err = network_gm((20, 20, layers), sample_barriers, 8, open_faces=True)
print(f"Film of {thickness_nm:.0f} nm ({layers} layers), direct: "
      f"{mobility_free * slab:.2f} +- {mobility_free * slab_err:.2f} cm2/Vs")
sheet_gm = ema_uniform_barriers(phi_low, phi_high, kT, p_open, 4)
sheet, sheet_err = network_gm((50, 50, 1), sample_barriers, 12)
assert abs(sheet / sheet_gm - 1) < 0.05
print(f"Single-layer channel: effective medium {mobility_free * sheet_gm:.2f}, direct "
      f"{mobility_free * sheet:.2f} +- {mobility_free * sheet_err:.2f} cm2/Vs")


def tunnelling_conductance(height, width_nm):
    """Thermal average of the transmission of an unbounded inverted parabola (height in eV)."""
    mass = mass_ratio * const.m_e
    omega = np.sqrt(8 * height * const.e / mass) / (width_nm * 1e-9)
    quantum = const.hbar * omega / const.e
    energy = np.linspace(0, 30, 12001)
    return trapezoid(np.exp(-energy) * expit(2 * np.pi * (energy * kT - height) / quantum), energy)


assert abs(tunnelling_conductance(0.03, 200.0) / np.exp(-0.03 / kT) - 1) < 0.01
g_tunnel = np.array([tunnelling_conductance(h, spacing_nm) for h in phi])
value = mobility_free * ema_root(g_tunnel, weights, p_open, z)
print(f"With tunnelling, unbounded parabola of base width {spacing_nm:.0f} nm: {value:.2f} cm2/Vs")

density_of_states = 2 * (mass_ratio * const.m_e * const.k * temperature
                         / (2 * np.pi * const.hbar**2)) ** 1.5 * 1e-6


def fermi_level(density):
    """Fermi level above the band edge in units of kT, parabolic band, density in cm^-3."""
    def excess(eta):
        integral = quad(lambda x: np.sqrt(x) * expit(eta - x), 0, max(eta, 0) + 40, limit=200)[0]
        return np.log(2 / np.sqrt(np.pi) * integral * density_of_states / density)
    return brentq(excess, -30, 30)


def degenerate_conductance(eta):
    return expit(eta - phi / kT) / expit(eta)


assert np.allclose(degenerate_conductance(fermi_level(1e12)), np.exp(-phi / kT), rtol=1e-4)
print(f"Effective density of states: {density_of_states:.3e} cm^-3")
for density in (1e18, 1e19):
    eta = fermi_level(density)
    value = mobility_free * ema_root(degenerate_conductance(eta), weights, p_open, z)
    print(f"With degeneracy (single-channel bonds, bulk-gas E_F), n={density:.0e} cm^-3: E_F={eta * kT:+.4f} eV, {value:.2f} cm2/Vs")

for other_T in (250.0, 350.0):
    value = mobility_free * ema_uniform_barriers(phi_low, phi_high,
                                                 const.k * other_T / const.e, p_open, z)
    print(f"Effective-medium mobility at {other_T:.0f} K: {value:.2f} cm2/Vs")
drain_voltage, channel_um = 10.0, 10.0
drop = drain_voltage * spacing_nm * 1e-3 / channel_um
print(f"Mean drop per bond for {drain_voltage:.0f} V over {channel_um:.0f} um: "
      f"{drop * 1e3:.2f} mV, or {drop / kT:.3f} kT/e")
print("tests ok")
```

It prints:

```
Bond resistance on a torus of N nodes, in units of r
  square: z=4, N=64, R=0.49219, 2/z=0.50000
  triangular: z=6, N=64, R=0.32813, 2/z=0.33333
  honeycomb: z=3, N=128, R=0.66146, 2/z=0.66667
  kagome: z=4, N=192, R=0.49740, 2/z=0.50000
  simple cubic: z=6, N=125, R=0.33067, 2/z=0.33333
  diamond: z=4, N=250, R=0.49800, 2/z=0.50000
  bcc: z=8, N=125, R=0.24800, 2/z=0.25000
  fcc: z=12, N=125, R=0.16533, 2/z=0.16667
Square-octagon lattice, N=256: R from 0.6366 to 0.7191 r, mean 0.6641 r
Open square pieces, side 10, 20, 40 nodes: R = 0.50569, 0.50138, 0.50034 r
Tree z=3, 10 generations: open ends 1.0000 r, shorted ends 0.6664 r
One changed bond in a cubic medium, voltage relative to the unchanged medium
  g/gm=0: solved 1.4985, formula 1.5000
  g/gm=4: solved 0.5005, formula 0.5000
Cubic network, equal open bonds: gm/g0 by effective medium and by direct solution
  p=0.8: 0.7000, direct 0.7039 +- 0.0033
  p=0.6: 0.4000, direct 0.4156 +- 0.0028
  p=0.4: 0.1000, direct 0.1304 +- 0.0039
  p=0.3: 0.0000, direct 0.0264 +- 0.0014
Connectivity threshold, square, side 48: 0.495 +- 0.003 (2/z=0.500)
Connectivity threshold, cubic, side 20: 0.247 +- 0.002 (2/z=0.333)
Film: spacing 5 nm, barriers 0.00 to 0.06 eV, open fraction 0.90, T=300 K
Barrier-free mobility 30 cm2/Vs, kT=0.02585 eV, mass 0.34 m_e
Smallest open g_l=0.09818, s=2.3622, gm=0.2819
Effective-medium mobility: 8.46 cm2/Vs
Direct cubic network: 8.54 +- 0.02 cm2/Vs
  effective-medium mobility at open fraction 0.7: 5.22 cm2/Vs
  effective-medium mobility at open fraction 0.5: 2.18 cm2/Vs
  effective-medium mobility at open fraction 0.4: 0.81 cm2/Vs
Film of 40 nm (8 layers), direct: 8.39 +- 0.08 cm2/Vs
Single-layer channel: effective medium 7.34, direct 7.25 +- 0.04 cm2/Vs
With tunnelling, unbounded parabola of base width 5 nm: 9.40 cm2/Vs
Effective density of states: 4.975e+18 cm^-3
With degeneracy (single-channel bonds, bulk-gas E_F), n=1e+18 cm^-3: E_F=-0.0396 eV, 9.43 cm2/Vs
With degeneracy (single-channel bonds, bulk-gas E_F), n=1e+19 cm^-3: E_F=+0.0359 eV, 17.03 cm2/Vs
Effective-medium mobility at 250 K: 6.87 cm2/Vs
Effective-medium mobility at 350 K: 9.84 cm2/Vs
Mean drop per bond for 10 V over 10 um: 5.00 mV, or 0.193 kT/e
tests ok
```
